Parity rule for Dresselhaus splitting in ideal silicon wells

RESULT

Take a flat (001) silicon well of N atomic planes between identical barriers. Without an electric field:

• N odd: the point group is D2d. The Dresselhaus term, linear in the wave vector, is allowed and the Rashba term is forbidden.
• N even: the point group is D2h, which contains inversion. Every level is spin-degenerate at every in-plane wave vector.

A vertical field F allows both terms in both wells. The parity of N then survives in how the coefficients behave when F is reversed:

• N odd: α(−F) = −α(F), β(−F) = β(F).
• N even: α(−F) = −α(F), β(−F) = −β(F).

Here α is the Rashba coefficient and β the Dresselhaus coefficient, defined in step 2.

PREMISES AND CONVENTIONS

Axes: x ∥ [100], y ∥ [010], z ∥ [001]. The in-plane wave vector is k = (kx, ky), with length k and angle φ from x. The Pauli matrices are σx, σy, σz, and e > 0 is the elementary charge.

P1. All atoms sit on diamond-lattice sites. Planes are numbered by j along z, with silicon on planes 1 to N. Outside lies a barrier crystal, described by one average atom per site. All atoms of one plane are equivalent, and the two barriers are equal.

P2. There is no magnetic field, so time reversal holds.

P3. For the linear Hamiltonian, the level considered is orbitally non-degenerate at k = 0 before spin-orbit coupling is added. In particular, the two valley states are split. Spin-orbit coupling leaves the resulting spin doublet separate from other levels.

P4. The electric field is uniform and points along z. An electron then has the potential energy eFz, with z measured from the well centre.

STEP 1. THE POINT GROUP FOLLOWS FROM THE PARITY OF N

The diamond lattice has two sublattices. Measured in units of a/4, with a the cubic lattice constant, the atoms of one sublattice have three even coordinates and those of the other have three odd coordinates. Successive planes therefore alternate between the sublattices: the parity of j names the sublattice.

A symmetry of the well must map the lattice onto itself and keep the sequence of planes. It cannot shift the finite well along z, so it acts on the plane number in one of two ways:

  j → j    or    j → N + 1 − j.

First case, j → j. Sublattices are kept. The point operations that keep z and the tetrahedral bonds of each sublattice are the identity, the half-turn C2 about z, and the two mirrors containing z and [110] or z and [1−10]. They form C2v, for any N.

Second case, j → N + 1 − j. The sum of the old and new plane numbers is N + 1.

• If N is odd, N + 1 is even, so j keeps its parity and sublattices are kept. The operations that reverse z and keep the bond tetrahedron are the two fourfold rotoreflections S4 and S4⁻¹ and the half-turns about x and y. Together with C2v they form D2d.

• If N is even, N + 1 is odd, so the sublattices are exchanged. The operations are inversion and its products with the elements of C2v. Together with C2v they form D2h. Its inversion centre is the midpoint of a bond between the two central planes.

These operations exist in the crystal, because lattice translations shift planes by any even number and bond-centred inversion supplies the odd shifts. Some are combined with an in-plane translation, which does not change the point group.

STEP 2. WHAT C2v LEAVES AT LINEAR ORDER

Under P3 the doublet starts from φ₀↑ and φ₀↓, where φ₀ is a real orbital. A symmetry operation maps φ₀ to +φ₀ or −φ₀. The effective two-by-two Hamiltonian is obtained by the canonical unitary map from the exact doublet to this pair. That map is built from the projectors on the two spaces, so it respects their common symmetries. The orbital sign enters twice and cancels. Hence the effective Hamiltonian is unchanged when k is transformed as a polar vector and σ as an axial vector.

Time reversal changes the sign of both k and σ. It forbids terms linear in k without σ, and it forbids σ alone. The linear terms are therefore products of one σ component and one k component.

The half-turn about z gives

  (kx, ky) → (−kx, −ky),  (σx, σy, σz) → (−σx, −σy, σz).

It removes σz kx and σz ky. Four products remain.

The mirror exchanging x and y gives

  (kx, ky) → (ky, kx),  (σx, σy, σz) → (−σy, −σx, −σz).

Apply it to the four independent combinations:

  σx kx + σy ky → −(σx kx + σy ky)   forbidden
  σx ky + σy kx → −(σx ky + σy kx)   forbidden
  σx ky − σy kx → σx ky − σy kx     allowed
  σx kx − σy ky → σx kx − σy ky     allowed

The second mirror is the product of the first with the half-turn and adds no condition. Define

  R(k) = σx ky − σy kx   (Rashba form),
  D(k) = σx kx − σy ky   (Dresselhaus form).

To linear order in the spin-dependent part,

  H(k) = ε(k) + α R(k) + β D(k),

where ε(k) is independent of spin.

STEP 3. THE OPERATION THAT EXCHANGES THE FACES

N odd. The rotoreflection S4 acts as (x, y, z) → (−y, x, −z). Its determinant is −1, so an axial vector receives an additional minus sign:

  (kx, ky) → (−ky, kx),  (σx, σy, σz) → (σy, −σx, σz).

Substitution gives

  R → σy kx − (−σx)(−ky) = σy kx − σx ky = −R,
  D → σy(−ky) − (−σx)kx = σx kx − σy ky = D.

Invariance at F = 0 requires α = 0 and leaves β free.

N even. Inversion sends k to −k and leaves σ unchanged. Hence R → −R and D → −D, and invariance at F = 0 requires α = β = 0.

For even N a stronger statement holds without P3 and without an expansion in k. Let K be the product of inversion and time reversal. Each factor reverses k, so K keeps k and commutes with the Hamiltonian at that k. For one electron, time reversal squares to −1. Inversion squares to +1 and commutes with it, so K² = −1. An antiunitary operator with this property maps each state ψ to an orthogonal state Kψ of the same energy. Every level is thus at least doubly degenerate at every k.

STEP 4. A VERTICAL FIELD

The potential eFz changes sign under S4 and under inversion. For F ≠ 0 neither is a symmetry. The operations with j → j remain, so both wells have the group C2v and both R and D are allowed.

The face-exchanging operation still relates two problems: it turns the well at F into the same well at −F. Applying it to the linear terms gives

  N odd:  α(−F) R + β(−F) D = −α(F) R + β(F) D,
  N even:  α(−F) R + β(−F) D = −α(F) R − β(F) D.

R and D are linearly independent, so comparing coefficients yields the field-reversal rules stated at the top. Setting F = 0 returns the parity rule.

STEP 5. SPIN SPLITTING

Collect the coefficients of the Pauli matrices:

  αR + βD = σx(αky + βkx) − σy(αkx + βky).

The eigenvalues are plus and minus the length of the coefficient vector. Its square is

  (αky + βkx)² + (αkx + βky)²
  = (α² + β²)k² + 4αβ kx ky
  = k²(α² + β² + 2αβ sin 2φ).

The splitting is therefore

  Δ(k, φ) = 2k √(α² + β² + 2αβ sin 2φ).

Along [110], sin 2φ = 1 and Δ = 2k|α + β|. Along [1−10], sin 2φ = −1 and Δ = 2k|α − β|.

STEP 6. A MODEL WITH CONTACT COUPLING AT THE INTERFACES

Symmetry tells which coefficients may be nonzero. To obtain values, take a model in which spin-orbit coupling acts on the two outermost silicon planes. On the top plane N, C2v allows

  h_N = A R + B D.

The bottom term follows from the face-exchanging operation of step 3:

  N odd:  h_1 = −A R + B D,
  N even:  h_1 = −A R − B D.

Let ρ₁ and ρ_N be the probabilities of finding the electron on planes 1 and N. To first order in the contact coupling,

  α = A(ρ_N − ρ₁),
  β = B(ρ_N − (−1)^N ρ₁).

At F = 0 the orbital has definite parity under exchange of the faces, so ρ₁ = ρ_N. Then α = 0 for both parities, β = 0 for even N, and β = 2Bρ₁ for odd N. In a field, reversal of F exchanges ρ₁ and ρ_N, which reproduces step 4.

For even N, α and β share the factor ρ_N − ρ₁. When this factor is nonzero and A ≠ B,

  Δ[110] / Δ[1−10] = |A + B| / |A − B|,

independent of F and of the valley state.

The probabilities come from a chain with one amplitude ψ_j per plane and ψ_j = 0 outside planes 1 to N:

  E ψ_j = eF d [j − (N + 1)/2] ψ_j + u(ψ_{j+1} + ψ_{j−1}) + w(ψ_{j+2} + ψ_{j−2}).

Here d is the plane spacing. For a long chain without field, a wave with phase θ per plane has the energy 2u cos θ + 2w cos 2θ. Choosing u = −4w cos θ₀ with w > 0 puts two minima, the valleys, at θ = ±θ₀. The second derivative there is 8w sin²θ₀. Equating it to ħ²/(m d²), where m is the mass along z, gives

  w = ħ² / (8 m d² sin²θ₀).

NUMERICAL ILLUSTRATION: TWO WELLS IN A VERTICAL FIELD

Compare model wells with N = 40 and N = 41 planes at F = 0.005 V/nm and k = 0.1 nm⁻¹. Their top planes belong to the same sublattice, so they share A and B. The assumed model parameters are d = 0.14 nm, m = 0.9 electron masses, θ₀ = 1.3 rad, A = 1 meV nm and B = 2 meV nm. They give w = 0.582 eV.

The two lowest orbital levels of each chain form the valley pair. Their separation in the field is 1.26 meV for N = 40 and 0.977 meV for N = 41. In each well it exceeds ten times the spin splittings listed below.

Diagonalising the chain and inserting ρ₁ and ρ_N gives the following values, with α and β in µeV nm and Δ in µeV.

N = 40, lower valley level
  α = −2.41, β = −4.81
  Δ[110] = 1.44, Δ[1−10] = 0.481

N = 40, upper valley level
  α = 0.0272, β = 0.0544
  Δ[110] = 0.0163, Δ[1−10] = 0.00544

N = 41, lower valley level
  α = −2.68, β = 6.61
  Δ[110] = 0.786, Δ[1−10] = 1.86

N = 41, upper valley level
  α = 0.302, β = 1.63
  Δ[110] = 0.386, Δ[1−10] = 0.266

Both levels of the even well have the ratio Δ[110]/Δ[1−10] = 3, as derived in step 6.

With the field switched off, α and β vanish in the even well. In the odd well α vanishes, while the lower valley level keeps β = 4.87 µeV nm and a splitting of 0.975 µeV in every in-plane direction. The field thus creates the splitting of the even well, whereas the odd well has one without it.